# Why surface segregation gives x0(1 − Rⁿ), and when it reaches 90 percent: verification in Python

```python
"""
Surface segregation with one parameter R.
Result under test: the buried composition of layer n is x0*(1 - R**n), and
the first layer with at least 90 percent of x0 is ceil(ln(0.1)/ln(R)).
x0 : nominal fraction of the segregating species (indium)
R  : fraction of the surface indium that moves up into the next layer
N  : number of layers deposited with the indium source open
Supply to a layer = indium carried up from below + freshly deposited indium.
Material parameters are rough typical values for InGaAs on GaAs(001).
"""
import math
from fractions import Fraction
import numpy as np
from scipy.constants import k as k_boltzmann, e as charge, zero_Celsius


def grow(x0, R, layers, loss=0):
    """Follow the indium layer by layer; return buried amounts and supplies."""
    carried = 0 * x0
    buried, supplies = [], []
    for _ in range(layers):
        supply = carried + x0
        buried.append((1 - R) * supply)
        supplies.append(supply)
        carried = R * supply * (1 - loss)
    return buried, supplies


def grow_exchange(x0, K, layers):
    """Two-layer exchange equilibrium s(1-b)/(b(1-s)) = K with s+b fixed."""
    surface, buried, surfaces = 0.0, [], []
    for _ in range(layers):
        total = surface + x0
        B = K * (1 - total) + total + 1
        b = 2 * total / (B + math.sqrt(B * B + 4 * (K - 1) * total))
        surface = total - b
        buried.append(b)
        surfaces.append(surface)
    return buried, surfaces


def first_reaching(values, target):
    """One-based index of the first value at or above target, else None."""
    for index, value in enumerate(values, start=1):
        if value >= target:
            return index
    return None


def layer_formula(R):
    return math.ceil(math.log(0.1) / math.log(R))


# Exact rational recursion against closed forms, and search against logarithm
x0_exact = Fraction(3, 20)
for R_exact in (Fraction(1, 20), Fraction(1, 10), Fraction(1, 2),
                Fraction(3, 4), Fraction(4, 5), Fraction(17, 20),
                Fraction(9, 10)):
    profile, supplies = grow(x0_exact, R_exact, 40)
    running = Fraction(0)
    for n in range(1, 41):
        running += profile[n - 1]
        assert profile[n - 1] == x0_exact * (1 - R_exact**n)
        assert supplies[n - 1] == x0_exact * (1 - R_exact**n) / (1 - R_exact)
        mean_formula = x0_exact * (
            1 - R_exact * (1 - R_exact**n) / (n * (1 - R_exact)))
        assert running / n == mean_formula
    found = first_reaching(profile, Fraction(9, 10) * x0_exact)
    assert found == layer_formula(float(R_exact))

# Worked example
x0, R, N = 0.15, 0.80, 20
lattice_GaAs, lattice_InAs = 0.565, 0.606      # nm, rough
spacing = lattice_GaAs / 2
profile, supplies = grow(x0, R, 400)
n_real = math.log(0.1) / math.log(R)
n90 = layer_formula(R)
means = np.cumsum(profile) / np.arange(1, 401)
n90_mean = first_reaching(means, 0.9 * x0)
assert n90_mean > n90

# Random burial of individual atoms, including the tail after source closure
rng = np.random.default_rng(7)
atoms = 400000
counts = np.zeros(400)
for layer in range(1, N + 1):
    rides = rng.geometric(1 - R, atoms) - 1
    counts += np.bincount(layer + rides, minlength=400)[:400]
sampled = counts / atoms
expected = np.array([0.0] + [
    1 - R**n if n <= N else (1 - R**N) * R**(n - N) for n in range(1, 400)])
mc_error = np.max(np.abs(sampled - expected))
assert mc_error < 5 / math.sqrt(atoms)         # five standard errors
tail = x0 * R * (1 - R**N) / (1 - R)
sampled_tail = x0 * sampled[N + 1:].sum()
assert abs(sampled_tail - tail) < 5 * x0 * math.sqrt(N / atoms)
assert abs(sum(profile[:N]) + tail - N * x0) < 1e-12

# Site blocking, with the same dilute limit as the constant-R model
K = R / (1 - R)
dilute, _ = grow_exchange(1e-7, K, 40)
assert max(abs(dilute[n - 1] / 1e-7 - (1 - R**n))
           for n in range(1, 41)) < 1e-5
blocked, blocked_surface = grow_exchange(x0, K, 400)
for below, above in zip(blocked[:20], blocked_surface[:20]):
    assert abs(above * (1 - below) / (below * (1 - above)) - K) < 1e-10
assert abs(blocked[-1] - x0) < 1e-10
n90_blocked = first_reaching(blocked, 0.9 * x0)
assert n90_blocked < n90

# Desorption of floating indium
barrier, attempt, layer_time = 2.5, 1e13, 1.0  # eV, 1/s, s; rough
desorption = []
for celsius in (500, 600):
    thermal = k_boltzmann * (celsius + zero_Celsius) / charge
    rate = attempt * math.exp(-barrier / thermal)
    lost = 1 - math.exp(-rate * layer_time)
    lossy, _ = grow(x0, R, 400, lost)
    plateau = (1 - R) / (1 - R * (1 - lost))
    assert abs(lossy[-1] / x0 - plateau) < 1e-10
    desorption.append((celsius, lost, plateau,
                       first_reaching(lossy, 0.9 * x0)))

# Interdiffusion and tetragonal stretching
diffusivity = 1e-19                            # cm^2/s, rough
diffusion_length = math.sqrt(2 * diffusivity * N * layer_time) * 1e7
misfit = x0 * (lattice_InAs - lattice_GaAs) / lattice_GaAs
elastic_ratio = 0.45                           # C12/C11, rough
stretch = misfit * (1 + 2 * elastic_ratio)

print(f"nominal In fraction x0 = {x0:.2f}")
print(f"segregation fraction R = {R:.2f}")
print(f"layers with In source open N = {N}")
print(f"GaAs lattice constant (rough) = {lattice_GaAs:.3f} nm")
print(f"layer spacing = {spacing:.4f} nm")
print("layer n | x_n | x_n/x0 | supply t_n (monolayers)")
for n in (1, 2, 3, 5, n90 - 1, n90, N):
    print(f"{n:3d} | {profile[n-1]:.4f} | {profile[n-1]/x0:.4f}"
          f" | {supplies[n-1]:.4f}")
print(f"ln(0.1) = {math.log(0.1):.4f}, ln(R) = {math.log(R):.4f}")
print(f"ln(0.1)/ln(R) = {n_real:.3f} layers")
print(f"first layer at 90 percent = {n90}")
print(f"thickness of that many layers = {n90*spacing:.2f} nm")
print(f"film mean over these layers / x0 = {means[n90-1]/x0:.4f}")
print(f"layers for film mean at 90 percent = {n90_mean}")
print(f"thickness for film mean = {n90_mean*spacing:.1f} nm")
print(f"In supplied in N layers = {N*x0:.3f} monolayers")
print(f"In buried in N layers = {sum(profile[:N]):.3f} monolayers")
print(f"In left for the tail = {tail:.3f} monolayers")
print(f"limit of supply x0/(1-R) = {x0/(1-R):.3f} monolayers")
print(f"random burial: atoms per layer = {atoms}")
print(f"random burial: largest error in x_n/x0 = {mc_error:.4f}")
for R_other in (0.75, 0.85):
    print(f"90 percent layer for R = {R_other:.2f}: {layer_formula(R_other)}"
          f" (unrounded {math.log(0.1)/math.log(R_other):.3f})")
print(f"exchange constant K = R/(1-R) = {K:.2f}")
print(f"90 percent layer with site blocking = {n90_blocked}")
print(f"x/x0 there with site blocking = {blocked[n90_blocked-1]/x0:.4f}")
print(f"steady surface In, site blocking = {blocked_surface[-1]:.3f}")
print(f"steady carried In, constant R = {R*x0/(1-R):.3f} monolayers")
print(f"desorption barrier (rough) = {barrier:.1f} eV")
print(f"attempt rate (rough) = {attempt:.0e} 1/s")
print(f"time per layer = {layer_time:.1f} s")
for celsius, lost, plateau, reached in desorption:
    label = "never" if reached is None else str(reached)
    print(f"{celsius} C: lost per layer {lost:.2e}, plateau/x0"
          f" {plateau:.4f}, 90 percent layer {label}")
print(f"interdiffusion coefficient (rough) = {diffusivity:.0e} cm^2/s")
print(f"diffusion length during growth = {diffusion_length:.3f} nm")
print(f"misfit at x0 = {100*misfit:.2f} percent")
print(f"layer spacing stretch at x0 = {100*stretch:.2f} percent")
print("checks complete")
```

Printed output:

```
nominal In fraction x0 = 0.15
segregation fraction R = 0.80
layers with In source open N = 20
GaAs lattice constant (rough) = 0.565 nm
layer spacing = 0.2825 nm
layer n | x_n | x_n/x0 | supply t_n (monolayers)
  1 | 0.0300 | 0.2000 | 0.1500
  2 | 0.0540 | 0.3600 | 0.2700
  3 | 0.0732 | 0.4880 | 0.3660
  5 | 0.1008 | 0.6723 | 0.5042
 10 | 0.1339 | 0.8926 | 0.6695
 11 | 0.1371 | 0.9141 | 0.6856
 20 | 0.1483 | 0.9885 | 0.7414
ln(0.1) = -2.3026, ln(R) = -0.2231
ln(0.1)/ln(R) = 10.319 layers
first layer at 90 percent = 11
thickness of that many layers = 3.11 nm
film mean over these layers / x0 = 0.6676
layers for film mean at 90 percent = 40
thickness for film mean = 11.3 nm
In supplied in N layers = 3.000 monolayers
In buried in N layers = 2.407 monolayers
In left for the tail = 0.593 monolayers
limit of supply x0/(1-R) = 0.750 monolayers
random burial: atoms per layer = 400000
random burial: largest error in x_n/x0 = 0.0024
90 percent layer for R = 0.75: 9 (unrounded 8.004)
90 percent layer for R = 0.85: 15 (unrounded 14.168)
exchange constant K = R/(1-R) = 4.00
90 percent layer with site blocking = 7
x/x0 there with site blocking = 0.9030
steady surface In, site blocking = 0.414
steady carried In, constant R = 0.600 monolayers
desorption barrier (rough) = 2.5 eV
attempt rate (rough) = 1e+13 1/s
time per layer = 1.0 s
500 C: lost per layer 5.05e-04, plateau/x0 0.9980, 90 percent layer 11
600 C: lost per layer 3.65e-02, plateau/x0 0.8727, 90 percent layer never
interdiffusion coefficient (rough) = 1e-19 cm^2/s
diffusion length during growth = 0.020 nm
misfit at x0 = 1.09 percent
layer spacing stretch at x0 = 2.07 percent
checks complete
```
